# When CMOS Logic Survives Its First Gate-Oxide Breakdown: a numerical check

```python
"""
Result under test: a gate-to-source oxide breakdown path in a CMOS inverter chain
leaves the settled logic value correct if and only if the driving transistor
can carry the path current at the switching voltage VM = VDD/2. For an ohmic
path from an nMOS gate to its source the limiting resistance is
    Rc = 1 / [k (3 VDD/4 - VT) (1 + lam VDD/2)].
k: transistor gain factor (A/V^2), VT: threshold magnitude (V), lam: output
conductance parameter (1/V), VDD: supply (V). A latch needs a larger resistance.
Closed formulas are compared with transient integration of the node equations.
Device parameters are rough values for 0.18 um SiO2 logic. The square-law drive
currents exceed those of real transistors, so the ideal limits are optimistic.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

VDD, VT, LAM = 1.8, 0.45, 0.10
VM = VDD / 2
T_ELECTRICAL, T_PHYSICAL = 4.0e-9, 3.3e-9       # oxide thicknesses, m
LENGTH, WIDTH_N, WIDTH_P = 0.18e-6, 0.5e-6, 1.5e-6
MU_N, MU_P = 300e-4, 100e-4                     # mobilities, m^2/Vs
V_SAT = 8.0e4                                   # saturation velocity, m/s
C_NODE = 5.0e-15                                # node capacitance, F
C_OX = 3.9 * sc.epsilon_0 / T_ELECTRICAL
K_N = MU_N * C_OX * WIDTH_N / LENGTH
K_P = MU_P * C_OX * WIDTH_P / LENGTH
assert abs(K_N / K_P - 1) < 1e-12
K = K_N

# ecn, ecp: critical field times channel length (V); infinity = square law
Inverter = namedtuple("Inverter", "kn kp vt ecn ecp")
IDEAL = Inverter(K, K, VT, np.inf, np.inf)


def drain_current(vgs, vds, k, vt, ec=np.inf, lam=LAM):
    over = np.maximum(vgs - vt, 0.0)
    vds = np.maximum(vds, 0.0)
    v = np.minimum(vds, over / (1 + over / ec))
    return k * (over * v - v * v / 2) / (1 + v / ec) * (1 + lam * vds)


def pull_up(m, gate, out):
    return drain_current(VDD - gate, VDD - out, m.kp, m.vt, m.ecp)


def pull_down(m, gate, out):
    return drain_current(gate, out, m.kn, m.vt, m.ecn)


def net(m, gate, out):
    return pull_up(m, gate, out) - pull_down(m, gate, out)


def transfer(m, gate):
    return brentq(lambda out: net(m, gate, out), 0.0, VDD, xtol=1e-13)


def switching_voltage(m):
    return brentq(lambda v: net(m, v, v), m.vt, VDD - m.vt)


def chain_limit(m, victim):
    """Smallest tolerated nMOS gate-to-source resistance, any device model."""
    vm = switching_voltage(m)
    needed = brentq(lambda v: net(victim, v, vm), 0.0, VDD)
    return needed / pull_up(m, 0.0, needed)


def latch_limit(m, victim):
    """Smallest resistance for which a stored high level still exists."""
    def resistance(a):
        current = net(m, transfer(victim, a), a)
        return a / current if current > 0 else 1e12
    grid = np.linspace(0.4 * VDD, 0.999 * VDD, 500)
    values = [resistance(a) for a in grid]
    i = int(np.argmin(values))
    fit = minimize_scalar(resistance, bounds=(grid[i - 1], grid[i + 1]),
                          method="bounded", options={"xatol": 1e-9})
    return fit.fun


def high_level(m, r):
    return brentq(lambda v: pull_up(m, 0.0, v) - v / r, 0.0, VDD)


# ---------- transient simulation of the complete circuit ----------
def simulate(leak, v_in, start, t_end=20e-9, scale=1.0, max_step=np.inf):
    """v_in = None closes two inverters into a latch."""
    def rhs(t, v):
        gate = v[::-1] if v_in is None else np.concatenate(([v_in], v[:-1]))
        current = net(IDEAL, gate, v)
        current[0] *= scale
        return (current - leak(t, v)) / C_NODE

    def crossing(t, v):
        return v[-1] - VM
    sol = solve_ivp(rhs, (0.0, t_end), start, method="LSODA", rtol=1e-8,
                    atol=1e-9, events=crossing, max_step=max_step)
    assert sol.success
    return sol


def old_state(v_in):
    """Six node voltages left by the opposite input."""
    return np.array([v_in, VDD - v_in] * 3, dtype=float)


def to_ground(r):
    return lambda t, v: np.concatenate(([v[0] / r], np.zeros(len(v) - 1)))


def to_supply(r):
    return lambda t, v: np.concatenate(([(v[0] - VDD) / r],
                                        np.zeros(len(v) - 1)))


def gate_to_drain(r):
    def leak(t, v):
        out = np.zeros(len(v))
        out[0] = (v[0] - v[1]) / r
        out[1] = -out[0]
        return out
    return leak


def power_law(i_vdd, p=4):
    def leak(t, v):
        out = np.zeros(len(v))
        out[0] = i_vdd * (max(v[0], 0.0) / VDD) ** p
        return out
    return leak


def check_limit(good, bad, v_in, scale_good=1.0, scale_bad=1.0):
    """Six inversions must return v_in; a lost value ends at the other rail."""
    last = simulate(good, v_in, old_state(v_in), scale=scale_good).y[-1, -1]
    assert abs(last - v_in) < 0.01 * VDD, last
    last = simulate(bad, v_in, old_state(v_in), scale=scale_bad).y[-1, -1]
    assert abs(last - v_in) > 0.95 * VDD, last


# Restoration inequality over thresholds, output conductances and levels
for vt in np.linspace(0.02, 0.49, 12) * VDD:
    for lam in (0.0, 0.1, 1.0, 10.0):
        a = np.linspace(0.501, 0.999, 250) * VDD
        b = VDD - a
        assert np.all(drain_current(a, b, 1.0, vt, lam=lam)
                      > drain_current(b, a, 1.0, vt, lam=lam))

# Ohmic path to source, for nMOS and for the mirror case of pMOS
r_chain = 1 / (K * (0.75 * VDD - VT) * (1 + LAM * VDD / 2))
check_limit(to_ground(1.01 * r_chain), to_ground(0.99 * r_chain), 0.0)
check_limit(to_supply(1.01 * r_chain), to_supply(0.99 * r_chain), VDD)
assert abs(chain_limit(IDEAL, IDEAL) / r_chain - 1) < 1e-6

# Nonlinear path: only its current at VM decides
i_drive_vm = VM / r_chain
i_power = i_drive_vm * (VDD / VM) ** 4
check_limit(power_law(0.99 * i_power), power_law(1.01 * i_power), 0.0)

# Complete restoration by one stage
r_full = (VDD - VT) / (K * VT * (VDD - 1.5 * VT) * (1 + LAM * VT))
out_above = simulate(to_ground(1.01 * r_full), 0.0, old_state(0.0)).y[1, -1]
out_below = simulate(to_ground(0.90 * r_full), 0.0, old_state(0.0)).y[1, -1]
assert abs(out_above) < 1e-5 and out_below > 1e-4

# Gate-to-drain path, both logic states
v1_gd = brentq(lambda v: pull_up(IDEAL, 0.0, v) + net(IDEAL, v, VM), VM, VDD)
r_gd = (v1_gd - VM) / pull_up(IDEAL, 0.0, v1_gd)
for level in (0.0, VDD):
    check_limit(gate_to_drain(1.01 * r_gd), gate_to_drain(0.99 * r_gd), level)

# Latch
r_latch = latch_limit(IDEAL, IDEAL)
held = simulate(to_ground(1.01 * r_latch), None, [VDD, 0.0]).y[0, -1]
lost = simulate(to_ground(0.99 * r_latch), None, [VDD, 0.0]).y[0, -1]
assert held > VM and lost < 0.05 * VDD and r_latch > r_chain

# Worked example: a path with the resistance of one conductance quantum
r_path = sc.h / (2 * sc.e ** 2)
v_high = high_level(IDEAL, r_path)
final = simulate(to_ground(r_path), 0.0, old_state(0.0)).y[:, -1]
assert abs(final[0] - v_high) < 1e-5 and abs(final[1]) < 1e-5
r_on = 1 / (K * (VDD - VT))
drop_divider = VDD * r_on / (r_on + r_path)
assert abs(drop_divider / (VDD - v_high) - 1) < 0.1
narrow = r_chain / r_path
check_limit(to_ground(r_path), to_ground(r_path), 0.0,
            1.01 * narrow, 0.99 * narrow)


# ---------- delay ----------
def rise_integral(r):
    return quad(lambda v: C_NODE / (pull_up(IDEAL, 0.0, v) - v / r),
                0.0, VM, points=[VT])[0]


def rise_transient(r):
    def reach(t, v):
        return v[0] - VM
    reach.terminal = True
    sol = solve_ivp(lambda t, v: (pull_up(IDEAL, 0.0, v) - v / r) / C_NODE,
                    (0.0, 1e-8), [0.0], method="DOP853", rtol=1e-10,
                    atol=1e-13, events=reach)
    return sol.t_events[0][0]


rise_healthy, rise_leaky = rise_integral(1e15), rise_integral(r_path)
assert abs(rise_transient(r_path) / rise_leaky - 1) < 1e-5
r_close = 1.05 * r_chain
rise_close = rise_integral(r_close)
assert abs(rise_transient(r_close) / rise_close - 1) < 1e-5

# Logarithmic growth of the delay when the high level approaches VM
over = VDD - VT
g_net = 1 / r_chain + K * ((over - VM) * (1 + LAM * VM)
                           + LAM * (over * VM - VM ** 2 / 2))
times = []
for excess in (1e-3, 1e-5):
    level = VM + excess
    times.append(rise_transient(level / pull_up(IDEAL, 0.0, level)))
assert abs((times[1] - times[0]) / (C_NODE / g_net * np.log(100)) - 1) < 0.01


def chain_delay(r, v_in):
    start = old_state(v_in)
    if v_in > VM:
        start[0] = high_level(IDEAL, r)
    return simulate(to_ground(r), v_in, start).t_events[0][0]


chain_healthy = chain_delay(1e12, 0.0)
chain_rise, chain_fall = chain_delay(r_path, 0.0), chain_delay(r_path, VDD)
assert chain_fall < chain_healthy < chain_rise

# ---------- slow growth of the path ----------
i_start = 1e-6
r_start = VDD / i_start
growth_chain = np.log(r_start / r_chain)
growth_latch = np.log(r_start / r_latch)
tau = 1e-6       # short for simulation, yet long against switching


def growing(t, v):
    out = np.zeros(len(v))
    out[0] = v[0] / r_start * np.exp(t / tau)
    return out


grown = simulate(growing, 0.0, old_state(VDD), t_end=9 * tau,
                 max_step=tau / 50)
growth_simulated = grown.t_events[0][0] / tau
assert abs(growth_simulated - growth_chain) < 0.02

# ---------- size of neglected effects ----------
# Limits are for an nMOS gate-source path. Velocity saturation makes those of a
# pMOS gate-source path higher: 3.42 kOhm (chain) and 4.72 kOhm (latch) with all
# three effects.
EC_N, EC_P = 2 * V_SAT / MU_N * LENGTH, 2 * V_SAT / MU_P * LENGTH
T_HOT = 398.15
k_hot, vt_hot = K * (T_HOT / 300) ** -1.5, VT - 1e-3 * (T_HOT - 300)
fast = Inverter(K, K, VT, EC_N, EC_P)
hot = Inverter(k_hot, k_hot, vt_hot, np.inf, np.inf)
# at fixed saturation velocity the critical field varies as 1/mobility
heat = K / k_hot
both = Inverter(k_hot, k_hot, vt_hot, EC_N * heat, EC_P * heat)
weak_victim = IDEAL._replace(kn=0.7 * K)
weak_both = both._replace(kn=0.7 * k_hot)
r_fast, r_hot = chain_limit(fast, fast), chain_limit(hot, hot)
r_weak = chain_limit(IDEAL, weak_victim)
r_all, r_latch_all = chain_limit(both, weak_both), latch_limit(both, weak_both)
v_high_all = high_level(both, r_path)
assert r_all < r_path and r_latch_all < r_path

# Direct tunnelling through intact oxide, full supply across the oxide
phi, m_ox = 3.1 * sc.e, 0.42 * sc.m_e
field = VDD / T_PHYSICAL
left = 1 - sc.e * VDD / phi
pre = sc.e ** 3 * sc.m_e / (16 * np.pi ** 2 * sc.hbar * m_ox * phi)
slope = 4 * np.sqrt(2 * m_ox) * phi ** 1.5 / (3 * sc.e * sc.hbar)
j_tunnel = (pre * field ** 2 / (1 - np.sqrt(left)) ** 2
            * np.exp(-slope * (1 - left ** 1.5) / field))
i_tunnel = j_tunnel * WIDTH_N * LENGTH

# Victim pMOS below threshold with the degraded high level on its gate, hot.
# Low estimate: small prefactor, no drain-induced barrier lowering. A
# charge-based expression with that lowering gives a few hundred nA.
n_slope, v_thermal = 1.4, sc.k * T_HOT / sc.e
i_sub = (k_hot * (n_slope - 1) * v_thermal ** 2
         * np.exp((VDD - v_high_all - vt_hot) / (n_slope * v_thermal)))
i_path = v_high / r_path
assert i_tunnel < 1e-6 * i_path and i_sub < 1e-2 * i_path

print(f"supply {VDD:.2f} V, threshold {VT:.2f} V, lambda {LAM:.2f} 1/V")
print(f"oxide: electrical {T_ELECTRICAL*1e9:.1f} nm, "
      f"physical {T_PHYSICAL*1e9:.1f} nm")
print(f"supply / electrical thickness {VDD/T_ELECTRICAL*1e-8:.2f} MV/cm")
print(f"channel length {LENGTH*1e6:.2f} um")
print(f"widths: nMOS {WIDTH_N*1e6:.2f} um, pMOS {WIDTH_P*1e6:.2f} um")
print(f"mobility: n {MU_N*1e4:.0f}, p {MU_P*1e4:.0f} cm2/Vs")
print(f"oxide capacitance {C_OX*100:.3f} uF/cm2")
print(f"gain factor k {K*1e3:.3f} mA/V2")
print(f"node capacitance {C_NODE*1e15:.1f} fF")
print(f"switching voltage VM {VM:.3f} V")
print(f"driver current at VM {i_drive_vm*1e3:.3f} mA")
print(f"chain limit, gate-source path {r_chain/1e3:.3f} kOhm")
print(f"chain limit, gate-drain path {r_gd/1e3:.3f} kOhm")
print(f"driver output at gate-drain limit {v1_gd:.3f} V")
print(f"latch limit, gate-source path {r_latch/1e3:.3f} kOhm")
print(f"one-stage full restoration above {r_full/1e3:.3f} kOhm")
print(f"V^4 path: limit extrapolated to supply {i_power*1e3:.2f} mA")
print(f"ohmic path: limit extrapolated to supply {VDD/r_chain*1e3:.2f} mA")
print(f"example path h/(2e^2) {r_path/1e3:.3f} kOhm")
print(f"path resistance / chain limit {r_path/r_chain:.2f}")
print(f"path resistance / latch limit {r_path/r_latch:.2f}")
print(f"degraded high level {v_high:.4f} V, drop {(VDD-v_high)*1e3:.1f} mV")
print(f"driver on-resistance {r_on/1e3:.3f} kOhm")
print(f"drop from linear divider {drop_divider*1e3:.1f} mV")
print(f"high level minus VM: {v_high-VM:.3f} V (healthy {VDD-VM:.3f} V)")
print(f"victim output {abs(final[1])*1e6:.3f} uV (simulated)")
print(f"static path current {i_path*1e6:.1f} uA")
print(f"static supply power {VDD*i_path*1e6:.1f} uW")
print(f"narrowest tolerant pMOS driver, square law {narrow*WIDTH_P*1e6:.3f} um")
print(f"node rise to VM: healthy {rise_healthy*1e12:.2f} ps")
print(f"node rise to VM: example path {rise_leaky*1e12:.2f} ps")
print(f"node rise to VM: R = 1.05 limit {rise_close*1e12:.2f} ps")
print(f"six-stage delay: healthy {chain_healthy*1e12:.2f} ps")
print(f"six-stage delay: leaky node rising {chain_rise*1e12:.2f} ps")
print(f"six-stage delay: leaky node falling {chain_fall*1e12:.2f} ps")
print(f"growth starts at {i_start*1e6:.1f} uA, {r_start/1e6:.2f} MOhm")
print(f"time to chain failure {growth_chain:.3f} tau (formula)")
print(f"time to chain failure {growth_simulated:.3f} tau (simulated)")
print(f"time to latch failure {growth_latch:.3f} tau (formula)")
print(f"chain limit, nMOS path, velocity saturation {r_fast/1e3:.3f} kOhm")
print(f"chain limit at {T_HOT:.0f} K {r_hot/1e3:.3f} kOhm")
print(f"chain limit, victim drive -30% {r_weak/1e3:.3f} kOhm")
print(f"chain limit, nMOS path, all three effects {r_all/1e3:.3f} kOhm")
print(f"latch limit, nMOS path, all three effects {r_latch_all/1e3:.3f} kOhm")
print(f"high level, hot and velocity-saturated {v_high_all:.3f} V")
print(f"intact-oxide tunnelling current {i_tunnel:.1e} A")
print(f"victim pMOS subthreshold current, hot, low estimate {i_sub*1e9:.2f} nA")
print("verified")
```

It prints:

```
supply 1.80 V, threshold 0.45 V, lambda 0.10 1/V
oxide: electrical 4.0 nm, physical 3.3 nm
supply / electrical thickness 4.50 MV/cm
channel length 0.18 um
widths: nMOS 0.50 um, pMOS 1.50 um
mobility: n 300, p 100 cm2/Vs
oxide capacitance 0.863 uF/cm2
gain factor k 0.719 mA/V2
node capacitance 5.0 fF
switching voltage VM 0.900 V
driver current at VM 0.635 mA
chain limit, gate-source path 1.417 kOhm
chain limit, gate-drain path 1.417 kOhm
driver output at gate-drain limit 1.394 V
latch limit, gate-source path 2.005 kOhm
one-stage full restoration above 3.547 kOhm
V^4 path: limit extrapolated to supply 10.16 mA
ohmic path: limit extrapolated to supply 1.27 mA
example path h/(2e^2) 12.906 kOhm
path resistance / chain limit 9.11
path resistance / latch limit 6.44
degraded high level 1.6622 V, drop 137.8 mV
driver on-resistance 1.030 kOhm
drop from linear divider 133.0 mV
high level minus VM: 0.762 V (healthy 0.900 V)
victim output 0.000 uV (simulated)
static path current 128.8 uA
static supply power 231.8 uW
narrowest tolerant pMOS driver, square law 0.165 um
node rise to VM: healthy 6.17 ps
node rise to VM: example path 6.51 ps
node rise to VM: R = 1.05 limit 17.45 ps
six-stage delay: healthy 65.72 ps
six-stage delay: leaky node rising 67.93 ps
six-stage delay: leaky node falling 63.77 ps
growth starts at 1.0 uA, 1.80 MOhm
time to chain failure 7.147 tau (formula)
time to chain failure 7.148 tau (simulated)
time to latch failure 6.800 tau (formula)
chain limit, nMOS path, velocity saturation 1.944 kOhm
chain limit at 398 K 1.953 kOhm
chain limit, victim drive -30% 1.521 kOhm
chain limit, nMOS path, all three effects 2.694 kOhm
latch limit, nMOS path, all three effects 3.807 kOhm
high level, hot and velocity-saturated 1.600 V
intact-oxide tunnelling current 2.5e-15 A
victim pMOS subthreshold current, hot, low estimate 9.44 nA
verified
```
